**Site-group projectors and lattice harmonics for Cu$_2$O**

The program constructs $\Pi^l=|G|^{-1}\sum_{R\in G}\Delta^l(R)$, where $G$ is a site group and $\Delta^l(R)$ represents the operation $R$ in real spherical harmonics of degree $l$. It asserts that $\Pi^l$ is symmetric and idempotent, and that its rank agrees with the group characters through $l=12$. Wigner matrices are compared with direct rotation of functions, and the resulting harmonics are tested for orthonormality, pointwise invariance and agreement with known polynomials. For a point-ion model, the program asserts that forbidden coefficients vanish within tolerance and that the expansion reproduces Ewald energies at a second radius. Selected Cu coefficients are also compared with a direct lattice sum. The output shows 7 permitted terms at Cu and 4 at O through $l=6$, out of 49 real harmonics. It also shows that the 12.2 eV Cu quadrupole coefficient at 1 Å is lost entirely when harmonics built for the local axes are applied to a potential expanded in the cubic axes. The total loss is special to this geometry: the retained fraction is $P_2(\cos\theta)$, where $\theta$ is the angle between the threefold axis and the $z$ axis of the expansion, and it vanishes because $[111]$ makes $\cos\theta=1/\sqrt3$ with the cube $z$ axis. A general misalignment removes only part of the coefficient.

## Program and output

```python
"""Lattice harmonics from a site-group average of Wigner matrices.

Result under test: Pi_l = (1/|G|) sum_R Delta_l(R) is an orthogonal projector,
and its unit eigenvectors are all real harmonics of degree l invariant under G.
R: orthogonal 3x3 matrix; (P_R f)(r) = f(R^-1 r); Delta_l(R): matrix of P_R in
real harmonics S(l,mu), mu=-l..l (sin for mu<0, cos for mu>0).
Example: point ions in the Cu2O structure; lengths in angstrom, energies in eV.
"""
from functools import lru_cache
from itertools import permutations, product
from math import factorial, sqrt, pi, cos, sin
import numpy as np
from scipy import constants
from scipy.special import lpmv, erfc

rng = np.random.default_rng(7)
LMAX = 12


def complex_harmonics(l, points):
    u = points / np.linalg.norm(points, axis=1)[:, None]
    phi = np.arctan2(u[:, 1], u[:, 0])
    z = np.clip(u[:, 2], -1, 1)
    values = np.zeros((len(u), 2*l + 1), complex)
    for m in range(l + 1):
        norm = sqrt((2*l + 1)/(4*pi)*factorial(l - m)/factorial(l + m))
        y = norm*lpmv(m, l, z)*np.exp(1j*m*phi)
        values[:, l + m] = y
        values[:, l - m] = (-1)**m*np.conj(y)
    return values


def real_transform(l):
    u = np.zeros((2*l + 1, 2*l + 1), complex)
    u[l, l] = 1
    for m in range(1, l + 1):
        u[l + m, l + m] = (-1)**m/sqrt(2)
        u[l - m, l + m] = 1/sqrt(2)
        u[l + m, l - m] = (-1)**m/(1j*sqrt(2))
        u[l - m, l - m] = -1/(1j*sqrt(2))
    return u


def real_harmonics(l, points):
    values = complex_harmonics(l, points) @ real_transform(l)
    assert np.max(abs(values.imag)) < 1e-11
    return values.real


@lru_cache(maxsize=None)
def small_wigner(l, beta):
    c, s = cos(beta/2), sin(beta/2)
    d = np.zeros((2*l + 1, 2*l + 1))
    for mp in range(-l, l + 1):
        for m in range(-l, l + 1):
            pre = sqrt(factorial(l + mp)*factorial(l - mp)
                       * factorial(l + m)*factorial(l - m))
            for k in range(max(0, m - mp), min(l + m, l - mp) + 1):
                den = (factorial(l + m - k)*factorial(k)
                       * factorial(mp - m + k)*factorial(l - mp - k))
                d[mp + l, m + l] += ((-1)**(mp - m + k)*pre/den
                                     * c**(2*l + m - mp - 2*k)
                                     * s**(mp - m + 2*k))
    return d


def wigner(l, operation):
    parity = 1 if np.linalg.det(operation) > 0 else -1
    r = parity*operation
    sine = np.hypot(r[0, 2], r[1, 2])
    beta = round(float(np.arctan2(sine, r[2, 2])), 14)
    if sine < 1e-10:
        alpha, gamma = np.arctan2(-r[0, 1], r[1, 1]), 0.0
    else:
        alpha = np.arctan2(r[1, 2], r[0, 2])
        gamma = np.arctan2(r[2, 1], -r[2, 0])
    m = np.arange(-l, l + 1)
    return (parity**l*np.exp(-1j*m*alpha)[:, None]
            * small_wigner(l, beta)*np.exp(-1j*m*gamma)[None, :])


def real_rotation(l, operation):
    u = real_transform(l)
    delta = u.conj().T @ wigner(l, operation) @ u
    assert np.max(abs(delta.imag)) < 1e-9
    return delta.real


def group_average(l, operations):
    return sum(real_rotation(l, r) for r in operations)/len(operations)


def lattice_harmonics(l, operations):
    projector = group_average(l, operations)
    assert np.max(abs(projector - projector.T)) < 1e-9
    assert np.max(abs(projector @ projector - projector)) < 1e-9
    eigenvalues, vectors = np.linalg.eigh(projector)
    assert np.all(np.minimum(abs(eigenvalues), abs(eigenvalues - 1)) < 1e-9)
    unit = vectors[:, eigenvalues > 0.5]
    remainder = unit @ unit.T
    basis = np.zeros((2*l + 1, unit.shape[1]))
    for column in range(unit.shape[1]):
        pivot = np.argmax(np.round(np.diag(remainder), 8))
        v = remainder[:, pivot]/sqrt(remainder[pivot, pivot])
        basis[:, column] = v
        remainder = remainder - np.outer(v, v)
    return projector, eigenvalues, basis


# Crystal and its site groups
edge = 4.3
radius = 1.0
fractional = np.array([[0, 0, 0], [.5, .5, .5], [.25, .25, .25],
                       [.25, .75, .75], [.75, .25, .75], [.75, .75, .25]])
charges = np.array([-2., -2., 1., 1., 1., 1.])
O_SITE, CU_SITE = 0, 2
coulomb = constants.e/(4*pi*constants.epsilon_0)*1e10
hartree = constants.physical_constants['Hartree energy in eV'][0]


def relative_positions(site):
    return (fractional - fractional[site] + 0.5) % 1 - 0.5


def site_group(site):
    atoms = relative_positions(site)
    found = []
    for order in permutations(range(3)):
        for signs in product([1, -1], repeat=3):
            r = np.diag(signs) @ np.eye(3)[list(order)]
            keeps = True
            for x, q in zip(atoms, charges):
                difference = atoms[charges == q] - r @ x
                difference -= np.round(difference)
                keeps &= np.min(np.linalg.norm(difference, axis=1)) < 1e-9
            if keeps:
                found.append(r)
    return found


group_o, group_cu = site_group(O_SITE), site_group(CU_SITE)
frame_cu = np.array([np.array([1, 1, -2])/sqrt(6),
                     np.array([-1, 1, 0])/sqrt(2),
                     np.array([1, 1, 1])/sqrt(3)])
group_cu_local = [frame_cu @ r @ frame_cu.T for r in group_cu]

# Wigner matrices against rotation of the functions themselves
random_points = rng.normal(size=(60, 3))
random_orthogonal = np.linalg.qr(rng.normal(size=(3, 3)))[0]
for r in (random_orthogonal, -random_orthogonal):
    for l in (1, 2, 5, 12):
        rotated = complex_harmonics(l, random_points @ r)
        assert np.allclose(rotated, complex_harmonics(l, random_points)
                           @ wigner(l, r), atol=1e-9)
for r in group_cu:
    dr = real_rotation(4, r)
    assert np.allclose(dr.T @ dr, np.eye(9), atol=1e-10)
    for s in group_cu:
        assert np.allclose(dr @ real_rotation(4, s),
                           real_rotation(4, r @ s), atol=1e-10)

# Angular quadrature
nodes, weights = np.polynomial.legendre.leggauss(24)
angles = 2*pi*np.arange(48)/48
z, phi = [x.ravel() for x in np.meshgrid(nodes, angles, indexing='ij')]
rho = np.sqrt(1 - z*z)
sphere = np.column_stack([rho*np.cos(phi), rho*np.sin(phi), z])
solid_weight = np.repeat(weights, 48)*2*pi/48


def character_count(l, operations):
    total = 0.0
    for r in operations:
        parity = round(np.linalg.det(r))
        angle = np.arccos(np.clip((parity*np.trace(r) - 1)/2, -1, 1))
        total += parity**l*(1 + 2*sum(cos(m*angle) for m in range(1, l + 1)))
    return total/len(operations)


results = {}
for name, group in (('O', group_o), ('Cu cubic', group_cu),
                    ('Cu local', group_cu_local)):
    results[name] = [lattice_harmonics(l, group) for l in range(LMAX + 1)]
    for l, (_, _, basis) in enumerate(results[name]):
        assert abs(basis.shape[1] - character_count(l, group)) < 1e-8
        values = real_harmonics(l, sphere) @ basis
        overlap = values.T @ (solid_weight[:, None]*values)
        assert np.allclose(overlap, np.eye(basis.shape[1]), atol=1e-9)
        original = real_harmonics(l, random_points) @ basis
        for r in group:
            assert np.allclose(real_harmonics(l, random_points @ r) @ basis,
                               original, atol=1e-8)

# Known invariant polynomials
x, y, z = sphere.T
for name, l, polynomial in (('O', 3, x*y*z),
                            ('O', 4, x**4 + y**4 + z**4 - 3/5),
                            ('Cu cubic', 2, x*y + y*z + z*x)):
    polynomial = polynomial/np.sqrt(np.sum(solid_weight*polynomial**2))
    harmonic = (real_harmonics(l, sphere) @ results[name][l][2])[:, 0]
    assert abs(abs(np.sum(solid_weight*polynomial*harmonic)) - 1) < 1e-10

# A set without the identity is not closed
incomplete = [r for r in group_cu if not np.allclose(r, np.eye(3))]
bad_average = group_average(4, incomplete)
bad_eigenvalues = np.linalg.eigvalsh(bad_average)
bad_defect = np.max(abs(np.linalg.eigvalsh(
    bad_average @ bad_average - bad_average)))
assert bad_defect > 0.05
assert np.allclose(np.unique(np.round(bad_eigenvalues, 9)),
                   [-1/(len(group_cu) - 1), 1], atol=1e-8)


def electron_energy(points, site, eta=0.6):
    """Electron energy from all ions except the central one, by Ewald sums."""
    offsets = relative_positions(site)*edge
    cells = np.array(list(product(range(-2, 3), repeat=3)))*edge
    potential = np.zeros(len(points))
    for offset, q in zip(offsets, charges):
        distance = np.linalg.norm(points[:, None] - (cells + offset)[None],
                                  axis=2)
        potential += q*np.sum(erfc(eta*distance)/distance, axis=1)
    waves = np.array([n for n in product(range(-5, 6), repeat=3) if any(n)])
    waves = waves*2*pi/edge
    squared = np.sum(waves**2, axis=1)
    structure = np.exp(-1j*waves @ offsets.T) @ charges
    factor = 4*pi/edge**3*np.exp(-squared/(4*eta**2))/squared*structure
    potential += (np.exp(1j*points @ waves.T) @ factor).real
    potential -= charges[site]/np.linalg.norm(points, axis=1)
    return -coulomb*potential


def coefficients(site, frame):
    energy = electron_energy(radius*sphere @ frame, site)
    return [real_harmonics(l, sphere).T @ (solid_weight*energy)
            for l in range(LMAX + 1)]


bond = sqrt(3)*edge/4
directions = rng.normal(size=(300, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
directions = np.vstack([directions, np.ones(3)/sqrt(3)])
coefs = {'O': coefficients(O_SITE, np.eye(3)),
         'Cu cubic': coefficients(CU_SITE, np.eye(3)),
         'Cu local': coefficients(CU_SITE, frame_cu)}
settings = {'O': (O_SITE, np.eye(3)), 'Cu cubic': (CU_SITE, np.eye(3)),
            'Cu local': (CU_SITE, frame_cu)}
forbidden = 0.0
for name in coefs:
    for l in range(LMAX + 1):
        missed = coefs[name][l] - results[name][l][0] @ coefs[name][l]
        forbidden = max(forbidden, np.max(abs(missed)))
assert forbidden < 1e-6


def expansion(name, lmax, distance):
    frame = settings[name][1]
    total = np.zeros(len(directions))
    for l in range(lmax + 1):
        basis = results[name][l][2]
        amplitudes = basis.T @ coefs[name][l]*(distance/radius)**l
        total += real_harmonics(l, directions @ frame.T) @ basis @ amplitudes
    return total


for name, (site, _) in settings.items():
    exact = electron_energy(0.5*directions, site)
    assert np.max(abs(exact - expansion(name, LMAX, 0.5))) < 1e-5
    assert np.allclose(exact, electron_energy(0.5*directions, site, 0.8),
                       atol=1e-8)

# Direct lattice sum for absolutely convergent multipoles at Cu
cells = np.array(list(product(range(-8, 9), repeat=3)))
vectors = (cells[:, None] + relative_positions(CU_SITE)[None]).reshape(-1, 3)
vectors *= edge
source_charges = np.tile(charges, len(cells))
distance = np.linalg.norm(vectors, axis=1)
outside = distance > 1e-8
vectors, distance = vectors[outside], distance[outside]
source_charges = source_charges[outside]
for l in (4, 6):
    direct = -coulomb*radius**l*4*pi/(2*l + 1)*(
        real_harmonics(l, vectors @ frame_cu.T).T
        @ (source_charges/distance**(l + 1)))
    assert np.max(abs(direct - coefs['Cu local'][l])) < 1e-3*np.max(abs(direct))

# Consequences of the choice of axes
for l in (2, 4, 6):
    p = results['Cu local'][l][0]
    assert np.allclose(p, np.diag(np.diag(p)), atol=1e-9)
norm_cubic = np.linalg.norm(coefs['Cu cubic'][2])
norm_local = np.linalg.norm(coefs['Cu local'][2])
wrong_axes = np.linalg.norm(results['Cu local'][2][0] @ coefs['Cu cubic'][2])
assert abs(norm_cubic - norm_local) < 1e-7 and wrong_axes < 1e-7


def describe(vector):
    l = len(vector)//2
    return ' '.join(f'{v:+.4f}[{i-l}]' for i, v in enumerate(vector)
                    if abs(v) > 1e-8)


print(f'Cubic edge = {edge:.1f} angstrom; sphere radius = {radius:.1f} angstrom')
print(f'Ion charges: Cu {charges[CU_SITE]:+.0f} e, O {charges[O_SITE]:+.0f} e')
print(f'Coulomb constant e^2/(4 pi eps0) = {coulomb:.4f} eV angstrom')
print(f'Cu-O distance = {bond:.4f} angstrom')
print(f'Site-group orders: Cu {len(group_cu)}, O {len(group_o)}')
counts = {n: [b.shape[1] for _, _, b in results[n]] for n in results}
print('Cu invariant counts, l=0..12:', counts['Cu cubic'])
print('O invariant counts, l=0..12:', counts['O'])
print(f"Terms through l=6: all {sum(2*l+1 for l in range(7))}, "
      f"Cu {sum(counts['Cu cubic'][:7])}, O {sum(counts['O'][:7])}")
print('Cu projector, l=2, cubic axes, rows and columns mu=-2..2:')
for row in np.round(results['Cu cubic'][2][0], 4) + 0.0:
    print('  ' + ' '.join(f'{v:7.4f}' for v in row))
print('Cu projector eigenvalues, l=4:',
      ' '.join(f'{abs(round(v, 4)):.4f}' for v in results['Cu cubic'][4][1]))
print('Same average without identity:',
      ' '.join(f'{v:.4f}' for v in bad_eigenvalues))
print(f'Largest |eigenvalue| of A^2-A without identity = {bad_defect:.4f}')
print('Harmonics: coefficient[mu] multiplies S(l,mu)')
for l in (2, 4):
    for vector in results['Cu cubic'][l][2].T:
        print(f'Cu cubic axes l={l}: {describe(vector)}')
print('Energy coefficients c at the sphere radius:')
for name in ('Cu local', 'O'):
    for l in range(7):
        basis = results[name][l][2]
        for vector, value in zip(basis.T, basis.T @ coefs[name][l]):
            print(f'{name} l={l}: {describe(vector)}; c={value:.5f} eV')
main = (results['Cu local'][2][2].T @ coefs['Cu local'][2])[0]
print(f'Cu local l=2 coefficient = {main/hartree:.6f} hartree')
print(f'Cu l=2 coefficient norm, cubic axes = {norm_cubic:.5f} eV')
print(f'Part kept by harmonics of wrong axes = {wrong_axes:.5f} eV')
along, across = electron_energy(radius*frame_cu[[2, 0]], CU_SITE)
print(f'Cu-site external energy along bond = {along:.4f} eV')
print(f'Cu-site external energy across bond, local x = {across:.4f} eV')
print('Largest sampled truncation error at the sphere radius:')
exact_cu = electron_energy(radius*directions, CU_SITE)
exact_o = electron_energy(radius*directions, O_SITE)
for lmax in (0, 2, 4, 6, 8, 12):
    error_cu = np.max(abs(exact_cu - expansion('Cu local', lmax, radius)))
    error_o = np.max(abs(exact_o - expansion('O', lmax, radius)))
    print(f'  lmax={lmax}: Cu {error_cu:.5f} eV, O {error_o:.5f} eV')
print('PASS')
```

Output:

```
Cubic edge = 4.3 angstrom; sphere radius = 1.0 angstrom
Ion charges: Cu +1 e, O -2 e
Coulomb constant e^2/(4 pi eps0) = 14.3996 eV angstrom
Cu-O distance = 1.8620 angstrom
Site-group orders: Cu 12, O 24
Cu invariant counts, l=0..12: [1, 0, 1, 0, 2, 0, 3, 0, 3, 0, 4, 0, 5]
O invariant counts, l=0..12: [1, 0, 0, 1, 1, 0, 1, 1, 1, 1, 1, 1, 2]
Terms through l=6: all 49, Cu 7, O 4
Cu projector, l=2, cubic axes, rows and columns mu=-2..2:
   0.3333  0.3333  0.0000  0.3333  0.0000
   0.3333  0.3333  0.0000  0.3333  0.0000
   0.0000  0.0000  0.0000  0.0000  0.0000
   0.3333  0.3333  0.0000  0.3333  0.0000
   0.0000  0.0000  0.0000  0.0000  0.0000
Cu projector eigenvalues, l=4: 0.0000 0.0000 0.0000 0.0000 0.0000 0.0000 0.0000 1.0000 1.0000
Same average without identity: -0.0909 -0.0909 -0.0909 -0.0909 -0.0909 -0.0909 -0.0909 1.0000 1.0000
Largest |eigenvalue| of A^2-A without identity = 0.0992
Harmonics: coefficient[mu] multiplies S(l,mu)
Cu cubic axes l=2: +0.5774[-2] +0.5774[-1] +0.5774[1]
Cu cubic axes l=4: +0.7638[0] +0.6455[4]
Cu cubic axes l=4: +0.5401[-3] +0.5774[-2] -0.2041[-1] -0.2041[1] -0.5401[3]
Energy coefficients c at the sphere radius:
Cu local l=0: +1.0000[0]; c=44.90722 eV
Cu local l=2: +1.0000[0]; c=12.19748 eV
Cu local l=4: +1.0000[0]; c=3.04448 eV
Cu local l=4: +1.0000[3]; c=-0.18283 eV
Cu local l=6: +1.0000[0]; c=0.75153 eV
Cu local l=6: +1.0000[3]; c=-0.01079 eV
Cu local l=6: +1.0000[6]; c=0.03649 eV
O l=0: +1.0000[0]; c=-76.88307 eV
O l=3: +1.0000[-2]; c=-4.47687 eV
O l=4: +0.7638[0] +0.6455[4]; c=1.41271 eV
O l=6: -0.3536[0] +0.9354[4]; c=0.44341 eV
Cu local l=2 coefficient = 0.448249 hartree
Cu l=2 coefficient norm, cubic axes = 12.19748 eV
Part kept by harmonics of wrong axes = 0.00000 eV
Cu-site external energy along bond = 24.0033 eV
Cu-site external energy across bond, local x = 9.6210 eV
Largest sampled truncation error at the sphere radius:
  lmax=0: Cu 11.33518 eV, O 3.61377 eV
  lmax=2: Cu 3.64122 eV, O 3.61377 eV
  lmax=4: Cu 1.06473 eV, O 0.51454 eV
  lmax=6: Cu 0.30034 eV, O 0.23107 eV
  lmax=8: Cu 0.08679 eV, O 0.07037 eV
  lmax=12: Cu 0.00722 eV, O 0.00638 eV
PASS
```
